# Why Electrostriction Gives Ferroelectric Tunnel Junctions Resistance Contrast Under Bias

**Question.** A ferroelectric film a few nanometres thick separates two metal electrodes, and electrons tunnel through it. Polarizing the film stretches it, and the tunnel current depends exponentially on thickness. Why do two opposite polarizations of equal magnitude nevertheless have the same resistance at zero bias, if thickness is all that the polarization changes? And why does the piezoelectric response, which comes from the same stretching, make the resistances differ once a voltage is applied?

**Answer.** Electrostrictive strain depends on the square of the polarization, so reversing the polarization leaves the thickness unchanged. A voltage breaks the tie: it strengthens the polarization that lies along the field and weakens the one that opposes it. The first film thickens and the second thins. The piezoelectric coefficient is the slope of the quadratic law at the polarized state. It has opposite signs in the two states, but it multiplies a field, and at zero bias that field is absent.

This argument isolates one channel. The barrier height $\phi$ and tunnelling mass $m$ are held fixed, the electrodes are identical and screen perfectly, and no internal field favours either state. These conditions are relaxed further on.

### Thickness is even in polarization

Let $z$ point from the left to the right electrode, and let $P$ be the polarization along $z$. The substrate fixes the in-plane strain and the top surface is free, so the out-of-plane stress is zero. By symmetry the two in-plane stresses are equal; call them $T$. Measured from the clamped film at $P=0$, the in-plane strain vanishes:

$$0=(s_{11}+s_{12})T+Q_{12}P^2 ,\qquad T=-\frac{Q_{12}P^2}{s_{11}+s_{12}} .$$

Here $s_{ij}$ are compliances and $Q_{ij}$ electrostriction coefficients. The out-of-plane strain is

$$S=2s_{12}T+Q_{11}P^2=QP^2,\qquad Q=Q_{11}-\frac{2s_{12}Q_{12}}{s_{11}+s_{12}} .$$

With $t_p$ the thickness of the clamped film at $P=0$,

$$t=t_p(1+QP^2). \tag{1}$$

Clamping changes the coefficient but not the parity. The states $\pm P_s$, with $P_s$ the spontaneous polarization, share the thickness $t_0=t_p(1+QP_s^2)$.

### A field makes the magnitudes unequal

The simplest equation of state with two opposite stable polarizations is

$$aP+bP^3=E,\qquad a<0<b. \tag{2}$$

The effect of clamping on $a$ and $b$ is taken to be included in them. At $E=0$ the stable solutions satisfy $P_s^2=-a/b$. The slope there is $a+3bP_s^2=-2a$. By definition it equals $1/(\epsilon_0\chi)$, with $\chi$ the susceptibility of the polarized state, so $a=-1/(2\epsilon_0\chi)$.

Let $V>0$ produce a field $E=V/t$ along $+z$, and let state $+$ have $P$ along $+z$. To first order, $P_\pm=\pm P_s+\epsilon_0\chi E$. Squaring gives

$$P_\pm^2=P_s^2\pm2P_s\epsilon_0\chi E+O(E^2). \tag{3}$$

The cross term carries the sign of the state. Inserting it in (1), with $E=V/t_0$ to this order,

$$t_\pm=t_0\pm d_{33}V,\qquad d_{33}=2Q\epsilon_0\chi P_s\,\frac{t_p}{t_0}=\frac{2Q\epsilon_0\chi P_s}{1+QP_s^2}. \tag{4}$$

For $Q>0$, state $+$ is thicker by $2d_{33}V$ when $V>0$.

Symmetry says more. Equation (2) is unchanged when $P$ and $E$ reverse together, and (1) does not see the sign of $P$. Therefore $t(+,V)=t(-,-V)$, and

$$t(+,V)-t(-,V)=t(+,V)-t(+,-V),$$

which is odd in $V$. It vanishes at zero bias whether or not the response is linear.

### From thickness to resistance

At low temperature and vanishing bias, each transverse wavevector $k$ is a channel with conductance $2e^2/h$ times its transmission. In the leading semiclassical approximation the transmission through a rectangular barrier is $e^{-2\kappa' t}$, with

$$\kappa'^2=\kappa^2+k^2,\qquad \kappa=\frac{\sqrt{2m\phi}}{\hbar}.$$

Here $\phi$ is measured from the Fermi level. The conductance per area is

$$G=\frac{2e^2}{h}\int\frac{d^2k}{(2\pi)^2}e^{-2\kappa't}
=\frac{2e^2}{h}\,\frac{1}{2\pi}\int_\kappa^\infty\kappa'e^{-2\kappa't}\,d\kappa' .$$

The second form uses $k\,dk=\kappa'd\kappa'$. The upper limit may be infinite if the electrodes supply all the channels that matter. Integration by parts gives $e^{-2\kappa t}\left[\kappa/(2t)+1/(4t^2)\right]$ for the integral, and with $h=2\pi\hbar$

$$G=\frac{e^2}{8\pi^2\hbar t^2}(1+2\kappa t)e^{-2\kappa t}. \tag{5}$$

The sensitivity to thickness follows by differentiating the logarithm:

$$\beta_0=-\frac{\partial\ln G}{\partial t}\bigg|_{t_0}=2\kappa+\frac{2}{t_0}-\frac{2\kappa}{1+2\kappa t_0}. \tag{6}$$

For fixed thickness and identical electrodes, reversing $V$ only mirrors the junction, so $J/V$ is even in $V$. Its first correction is quadratic. The linear change of $J/V$ thus comes from thickness alone:

$$J_\pm=G_0V\left(1\mp\beta_0d_{33}V\right)+O(V^3), \tag{7}$$

where $G_0=G(t_0)$. The two curves leave the origin with the same slope, which is the zero-bias conductance, and with opposite curvature. Equal barrier heights alone do not guarantee the opposite curvature once the transmission prefactor is kept. For free-electron electrodes with Fermi energies of 5 and 2 eV, the exact transmission adds a linear term of size $0.12\ \mathrm{V^{-1}}$ to $\ln(J/V)$ in the example below, as large as $\beta_0d_{33}$. That term is common to both states and cancels from their ratio at first order. With $R=V/J$, the static resistance times area,

$$\boxed{\ln\frac{R_+}{R_-}=2\beta_0d_{33}V+O(V^3)} \tag{8}$$

For identical electrodes the correction is cubic, because the two parity statements make the whole logarithm odd in $V$. With the 5 and 2 eV electrodes a $V^2$ term appears, but it is below $10^{-6}$ at 0.1 V in the example. Differentiating (7) gives $dJ_\pm/dV=G_0(1\mp2\beta_0d_{33}V)$ to first order, so the differential resistances differ by $4\beta_0d_{33}V$ in the logarithm, twice the static value.

### A 3 nm film

Take rough typical values for a clamped barium titanate barrier: $t_p=3$ nm, $P_s=25\ \mu\mathrm{C/cm^2}$, $\chi=50$, $Q_{11}=0.11$ and $Q_{12}=-0.045\ \mathrm{m^4/C^2}$, $s_{11}=8$ and $s_{12}=-2.5\ \mathrm{TPa^{-1}}$. The barrier is 1 eV high, the tunnelling mass is 0.5 electron masses, and the read voltage is 0.1 V.

The clamped coefficient is

$$Q=0.11-\frac{2(-2.5)(-0.045)}{5.5}=0.0691\ \mathrm{m^4/C^2}.$$

The spontaneous strain is $QP_s^2=0.0691\times0.25^2=0.432\%$, so both states are 3.013 nm thick at zero bias. Equation (4) gives $d_{33}=15.2$ pm/V. At 0.1 V the thickness difference is $2\times15.2\times0.1=3.05$ pm.

With $\kappa=3.623\ \mathrm{nm^{-1}}$, equation (6) gives

$$\beta_0=7.246+0.664-0.317=7.59\ \mathrm{nm^{-1}}.$$

The predicted contrast is

$$\ln\frac{R_+}{R_-}=7.59\times0.00305=0.0231 .$$

Solving (2) without linearization and integrating the current over energy, transverse momentum and the tilted barrier gives 0.0232, or $R_+$ larger by 2.35%. At zero bias the same calculation gives no contrast to the nine decimals printed. As a test of the semiclassical step, the transmission of a rectangular barrier between free-electron electrodes with a Fermi energy of 5 eV was used without approximation. It gives $\beta_0=7.60\ \mathrm{nm^{-1}}$. The numerical output follows this text.

Both resistances fall under bias, from $3.90\times10^8\ \Omega\,\mu\mathrm m^2$ to $3.75\times10^8$ in state $+$ and $3.67\times10^8$ in state $-$. These absolute values omit the transmission prefactor, which changes them by a factor of a few, and the image force, which is discussed further on. The exact transmission with the 5 eV electrodes gives $1.15\times10^8\ \Omega\,\mu\mathrm m^2$ at zero bias, while the contrast at 0.1 V moves only to 0.0233. The common fall comes from the part of $J/V$ that is even in $V$. Let $x=2\kappa t_0=21.8$. From (5), raising the electron energy, or lowering the barrier, changes $\ln G$ at the rate

$$c=\frac{x^2}{2\phi(1+x)}=10.4\ \mathrm{eV^{-1}}.$$

Averaging $e^{c\varepsilon}$ over the energy window from $-eV/2$ to $eV/2$ gives $1+c^2(eV)^2/24$ to second order, a rise of 4.5%. This accounts for most of the 5% increase in mean conductance.

### How far the linear law reaches

Put $P^2=P_s^2(1+\eta)$ and $u=E/(|a|P_s)=2\epsilon_0\chi E/P_s$. Dividing (2) by $|a|P_s$ gives, for state $\pm$,

$$\eta\sqrt{1+\eta}=\pm u,\qquad \eta=\pm u-\tfrac12u^2\pm\tfrac58u^3+\dots \tag{9}$$

The series is checked by expanding the left side as $\eta+\eta^2/2-\eta^3/8$. The quadratic term is common to both states and cancels in the difference. The cubic term raises the thickness difference by the fraction $5u^2/8$. Here $E=0.332$ MV/cm and $u=0.118$, so the increase is 0.9%, as in the full value of 3.07 pm against the linear 3.05 pm.

The contrast rises by only 0.5%, because the sensitivity to thickness falls under bias. Since $c$ is nearly proportional to $t$, the term $c^2(eV)^2/24=0.045$ contributes about $2\times0.045/3.013=0.030\ \mathrm{nm^{-1}}$ to $\partial\ln G/\partial t$, which lowers $\beta$ by 0.4%.

The differential contrast at 0.1 V is 0.0446, below the leading value $2\times0.0231=0.0462$. To see why, write $G_\pm(V)=J_\pm/V$ and $dJ_\pm/dV=G_\pm(1+V\,d\ln G_\pm/dV)$. If $C=\ln(R_+/R_-)$, the logarithm of the ratio of differential resistances is approximately

$$C+\frac{V\,dC/dV}{1+2g},$$

where $g=0.05$ is the common fractional rise of $J/V$, quadratic in $V$. The second term is therefore reduced by about a tenth, and the sum by about a twentieth. The slight upward curvature of $C$ restores part of this.

There is also a natural end to the voltage range. The state opposing the field disappears where $aP+bP^3$ has its turning point, at $|P|=P_s/\sqrt3$. The coercive field is

$$E_c=\frac{2|a|P_s}{3\sqrt3}=1.09\ \mathrm{MV/cm},$$

about three times the read field. At that point $u=2/(3\sqrt3)$, the opposing state has $1+\eta=1/3$, and (9) gives $1+\eta=4/3$ for the other, since $\tfrac13\sqrt{4/3}=u$. The thickness difference is then

$$t_pQP_s^2\left(\tfrac43-\tfrac13\right)=t_pQP_s^2=13\ \mathrm{pm}.$$

It equals the thickness gained on polarizing the film in the first place. Multiplied by $\beta_0$, it gives a logarithmic contrast of about 0.1. In this model, then, the static resistances cannot differ by more than roughly 10% through the thickness channel without switching, for these parameters. The differential resistances are not bounded in this way: $dP/dE$ of the opposing state diverges at $E_c$, and their logarithmic contrast is 0.13 at 0.29 V and keeps rising up to the switching voltage of about 0.33 V.

### When zero-bias contrast appears

The zero-bias result needs equal magnitudes of $P$. Suppose an internal field $E_i$ acts on the polarization even when $V=0$, while the barrier is otherwise unchanged. It replaces $V/t_0$ in the derivation, so

$$\ln\frac{R_+}{R_-}\bigg|_{V=0}=2\beta_0d_{33}E_it_0 .$$

For $E_i=0.1$ MV/cm, $E_it_0=0.0301$ V and the contrast is 0.0070. The full calculation agrees. A built-in step between different metals is often larger than this: at 0.3 V the contrast is 0.079 against the linear 0.069, and beyond the switching voltage of about 0.33 V the opposing state no longer exists. This is still a thickness effect, but the two states no longer have equal polarization.

Unequal electrodes can give contrast in another way. Let the potential change inside each electrode be $\sigma\ell/\epsilon_0$, where $\sigma=P+\epsilon_0E$ is the screening charge per area and $\ell$ an effective screening length. In state $+$ at zero bias, the left interface lies at potential $-\sigma\ell_L/\epsilon_0$ and the right one at $+\sigma\ell_R/\epsilon_0$. An electron has charge $-e$, so the mean barrier shifts by

$$\Delta\phi=\frac{e\sigma(\ell_L-\ell_R)}{2\epsilon_0}. \tag{10}$$

The shift reverses with the polarization, although both states keep the same thickness. For $\ell_L=2$ pm and $\ell_R=1$ pm, taking $\sigma\approx P_s$ makes the barriers differ by 0.028 eV. Multiplied by $c$, this gives about 0.29. The full zero-bias result is 0.279, lower because incomplete screening leaves a depolarizing field that reduces $P$. A mismatch of one picometre thus outweighs the thickness contrast at 0.1 V by a factor of twelve in this one-band model. The factor depends on $c$, which assumes $\kappa^2\propto\phi$ even 1 eV into the gap. For a two-band dispersion $\kappa^2\propto\phi(1-\phi/E_g)$ with the same $\kappa$, $c$ is scaled by about $(1-2\phi/E_g)/(1-\phi/E_g)=0.55$ at $E_g=3.2$ eV. The contrast then falls to 0.15 and the factor to about six or seven, while the thickness contrast is essentially unchanged. Contrasts from a shift of the mean barrier height scale in this way. The tilt contrast discussed next depends instead on the curvature of $\kappa(\phi)$ and grows: its values 0.0061 and 0.0307 become 0.014 and 0.038. The common rise of $J/V$ at 0.1 V drops from 5% to 2.4%.

If both lengths are 1.5 pm, the mean shift vanishes. The depolarizing field still tilts the barrier, but reversing $P$ mirrors the tilt, and the zero-bias resistances remain equal. Under bias the applied tilt adds to the internal one in state $-$ and subtracts from it in state $+$. The larger tilt gives the larger current, because the average of $\sqrt{\phi+wy}$ over $-\tfrac12<y<\tfrac12$ is $\sqrt\phi\,[1-w^2/(96\phi^2)]$ to second order in the total tilt $w$. With thickness frozen, this alone gives a contrast of 0.0061 at 0.1 V. With thickness free, the total is 0.0307. These values are semiclassical. The transmission prefactor also depends on tilt and barrier height: with the exact transmission and 5 eV electrodes they become 0.0036 and 0.0282, and the unequal-screening value 0.279 becomes 0.269.

### What this means for a real junction

The example lies in the regime of thin barium titanate barriers, but its barrier height, mass and susceptibility are rough, and (2) describes uniform polarization. The quartic law (2) also omits the sixth-order term that matters in barium titanate. With higher-order terms, $P_s$ and $\chi$ are tied to the misfit strain, and the numbers depend on the Landau coefficients used. For compressive misfits from 0.3% to 2.2%, two published sets, one of sixth and one of eighth order, evaluated at 25 °C, give $d_{33}$ falling from 42–52 to 13–17 pm/V and a thickness difference at the coercive field rising from 9–11 to 14–23 pm. The uniform switching voltage of a 3 nm film rises from about 0.07 V, below the read voltage used here, to 0.36–0.47 V. Real films may also switch through domains, so the $E_c$ found here is not their switching field. Their electrodes are often different materials, which breaks the assumption of equal screening. The small mismatch above already moves the logarithmic contrast from 0.023 under bias to 0.279 at zero bias. A larger mismatch moves it further: with $\ell_R=1$ pm the zero-bias contrast peaks near 3 at $\ell_L\approx20$ pm. The depolarizing field grows with the screening lengths, however, and in this model the uniform polar state vanishes once $\ell_L+\ell_R$ exceeds $t_p/(2\chi-1)\approx30$ pm. The lengths of 1–2 pm used above are illustrative and small. Estimates for oxide electrodes are of order 10–20 pm per interface, near or beyond that limit. The thickness channel should therefore not be taken for the whole memory effect.

Strain can also change the barrier height. At 0.1 V the two states differ in strain by $3.07/3013=0.00102$. If the barrier rises by 3 eV per unit strain, a rough assumed value, the heights differ by 0.0031 eV and the contrast from this cause is 0.032 in the one-band model. With the two-band dispersion and $E_g=3.2$ eV it is 0.017 to 0.022, depending on whether the valence edge moves too. Either way it is comparable with the contrast from thickness. If the barrier falls with strain instead, this contribution opposes the thickness effect. At $-3$ eV per unit strain the total is reversed to $-0.009$ in the one-band model and nearly cancelled, to between $+0.001$ and $+0.006$, in the two-band model. It still vanishes at zero bias, because any barrier property that depends on polarization through this strain alone is equal in the two states there. The mass is such a property: each unit of $d\ln m/dS$ adds 0.011 to the contrast at 0.1 V. Stretching does not add unit cells, so the thickness channel is defined only together with the assumption of fixed $m$. In a single-band chain of eight cells with the same $\kappa$ and barrier height, and hopping varying with cell length as $a^{-n}$, the same strain difference gives a contrast of 0 for $n=0$, 0.015 to 0.023 for $n=2$, which keeps the band-edge mass fixed, and 0.026 to 0.040 for $n=3.5$. The lower values hold when the bonds to the electrodes stay fixed, the upper ones when they are strained with the film.

The polar displacement itself can also change the decay constant, without any strain. This effect is even in $P$, so it vanishes at zero bias, but at 0.1 V the two values of $P^2$ differ by 24% of $P_s^2$. As a rough model, take a Ti–O $p$–$d$ chain with fixed orbital energies, bond lengths $2.0\ \text{Å}\pm\delta$, $\delta\propto P$, and hopping varying with bond length as $d^{-n}$ with $n$ from 2 to 3.5. For $\delta=0.10$–$0.15$ Å at $P_s$, this channel gives a contrast of 0.02 to 0.27, against 0.03 to 0.07 from strain in the same chain. In a real film it may therefore match or exceed the thickness channel.

The changes considered next leave the pattern intact. A full electron mass raises the linear contrast from 0.0231 to 0.0322, because $\kappa$ grows as $\sqrt m$. At 300 K the tunnel conductance is 14% larger than at low temperature, while $\beta_0$ falls by about 1%, to $7.50\ \mathrm{nm^{-1}}$; with the two-band dispersion these become 5% and $7.56\ \mathrm{nm^{-1}}$. Thermionic emission over the barrier, counted with the barrier mass, contributes about $10^{-8}$ of the tunnel conductance. An image potential with optical permittivity 5.5, added semiclassically to the 1 eV barrier, lowers the resistance by a factor of about 13 but moves $\beta_0$ only to $7.40\ \mathrm{nm^{-1}}$ and the contrast at 0.1 V to 0.0227. Leakage through defects is not included.

A measurement can use the different dependences on voltage. If the whole junction is mirror symmetric, interfaces included, has no internal field, and the two written states are mirror images of each other, the logarithmic contrast passes through zero at $V=0$ and changes sign with $V$. A contrast that persists as $V\to0$ shows that one of these conditions has failed. Identical electrode metals are not enough: a passive layer at one interface acts like an extra screening length on that side and gives zero-bias contrast even with perfect screening. A contrast linear in $V$ does not by itself identify the thickness channel, since strain-dependent barrier height, any direct dependence of the barrier on $P^2$, and depolarizing tilt have the same parity.

## Computed values

```
thickness at P = 0: 3 nm
spontaneous polarization: 25 uC/cm2
susceptibility: 50
Q11: 0.11 m4/C2
Q12: -0.045 m4/C2
compliance s11: 8 1/TPa
compliance s12: -2.5 1/TPa
barrier height: 1 eV
tunnelling mass: 0.5 electron masses
read voltage: 0.1 V
clamped Q: 0.06909 m4/C2
spontaneous strain Q*P_s^2: 0.4318 %
zero-bias thickness, both states: 3.013 nm
d33 from formula: 15.23 pm/V
thickness slope, plus state: 15.23 pm/V
thickness slope, minus state: -15.23 pm/V
P at read voltage, plus state: 26.36 uC/cm2
P at read voltage, minus state: -23.37 uC/cm2
linear thickness difference 2*d33*V: 3.046 pm
full thickness difference at read: 3.073 pm
kappa: 3.623 1/nm
beta0 from formula: 7.592 1/nm
beta0 from exact transmission: 7.604 1/nm
zero-bias resistance-area: 3.9e+08 ohm um2
R plus at read: 3.7531e+08 ohm um2
R minus at read: 3.667e+08 ohm um2
ln(R+/R-) at zero bias: 0.000000000
ln(R+/R-) at read, linear formula: 0.02312
ln(R+/R-) at read, full: 0.02323
R+/R- - 1 at read, full: 2.35 %
remainder ratio when V doubles: 8.53
ln ratio of differential resistances at read: 0.04459
internal field assumed: 0.1 MV/cm
zero-bias ln(R+/R-) with internal field: 0.00697
left screening length, unequal case: 2 pm
right screening length, unequal case: 1 pm
zero-bias ln(R+/R-), unequal screening: 0.279
each screening length, equal case: 1.5 pm
read ln(R+/R-), equal screening: 0.0307
same with thickness frozen: 0.0061
assumed barrier change per unit strain: 3 eV
read ln(R+/R-) from that change alone: 0.0319
linear ln(R+/R-) with free-electron mass: 0.0322
temperature: 300 K
beta0 at this temperature: 7.499 1/nm
thermal/cold tunnel conductance: 1.14
thermionic/tunnel conductance: 2.6e-08
read field: 0.332 MV/cm
coercive field of the model: 1.09 MV/cm
```
